\section*{The One-Third Factor in Threshold-Voltage Variance from Random Channel Dopants}

\section{Which ions count towards the threshold}

To predict the spread of threshold voltage between nominally identical transistors, one must decide how to turn the random number of channel dopants into a voltage. Suppose that the depletion layer under the gate holds on average $M$ ions, and that one ion at the silicon surface moves the threshold by a step $v$. Counting every ion fully gives a standard deviation $v\sqrt{M}$. Randomly rescaling a uniform doping in a one-dimensional depletion calculation, with the surface potential at threshold held fixed, gives $v\sqrt{M/4}$. Neither is right for ions placed independently with a uniform mean density. Within laterally averaged electrostatics, and at the same fixed surface potential, the answer is $v\sqrt{M/3}$, and for the device of Section 5 the three values are 17.4, 8.7 and 10.0 mV.

The third arises because an ion at depth $x$ counts with weight $1-x/W$, where $W$ is the depletion depth. The weight is one at the oxide interface and zero at the depletion edge.

\section{Electrostatics of one device}

Atomic units are used in the algebra: the elementary charge is 1 and a medium of relative permittivity $\kappa$ has permittivity $\kappa/4\pi$. Let $\varepsilon=\kappa_s/4\pi$ for silicon, $\varepsilon_{\rm ox}=\kappa_{\rm ox}/4\pi$ for the oxide, and $C=\varepsilon_{\rm ox}/t$ for an oxide of thickness $t$. The gate area is $A$, and $x$ runs from the interface into the silicon.

The model is an n-channel transistor with acceptors of charge $-1$, under these assumptions:
\begin{itemize}
\item Lateral averaging replaces each ion by a sheet of charge $-1/A$ at its depth $x_i$. Source and drain are ignored.
\item Depletion ends sharply at a depth $W'$, which differs from device to device. Beyond it the silicon is neutral.
\item Threshold is reached at a fixed surface potential $\psi$ relative to the neutral body, and the electron charge there is negligible.
\item Geometry, gate work function and oxide charge do not fluctuate.
\end{itemize}

In the depletion layer Poisson's equation is
\begin{equation}
\phi''(x)=\frac{1}{\varepsilon A}\sum_i\delta(x-x_i),\qquad \phi(W')=\phi'(W')=0 .
\label{poisson}
\end{equation}
The right side is positive because the ions are negative. Multiply by $x$ and integrate by parts:
\begin{equation}
\int_0^{W'}x\phi''\,dx=\bigl[x\phi'\bigr]_0^{W'}-\int_0^{W'}\phi'\,dx=0+\phi(0)=\psi .
\end{equation}
Inserting the sheets gives the moment condition
\begin{equation}
\sum_{\rm depleted}x_i=A\varepsilon\psi .
\label{moment}
\end{equation}
A sum over discrete sheets cannot in general meet this value with whole ions. The last sheet is then partly neutralised by holes and enters every sum over depleted ions with a fraction between 0 and 1.

Integrating (\ref{poisson}) once gives the surface field
\begin{equation}
F=-\phi'(0)=\int_0^{W'}\phi''\,dx=\frac{K}{\varepsilon A},
\end{equation}
where $K$ is the number of depleted ions, including the fraction. The displacement $\varepsilon F=K/A$ continues into the oxide, so the voltage across the oxide is $tK/(A\varepsilon_{\rm ox})=K/(AC)$. With flat-band voltage $V_{\rm FB}$,
\begin{equation}
V_T=V_{\rm FB}+\psi+\frac{K}{AC}.
\label{vt}
\end{equation}
The fluctuation of $V_T$ is therefore that of $K$, and $v=1/(AC)$.

\section{The depth weight and the variance}

For a mean doping $N(x)$, define the nominal edge $W$ by the averaged form of (\ref{moment}),
\begin{equation}
\int_0^W xN(x)\,dx=\varepsilon\psi .
\label{nominal}
\end{equation}
For uniform $N$ this reads $NW^2/2=\varepsilon\psi$, or
\begin{equation}
W^2=\frac{2\varepsilon\psi}{N}=\frac{\kappa_s\psi}{2\pi N}.
\label{W}
\end{equation}

Now write the 1 with which each depleted ion enters $K$ as $x_i/W+(1-x_i/W)$. The first part is fixed by (\ref{moment}), so
\begin{equation}
K=\frac{A\varepsilon\psi}{W}+\sum_{\rm depleted}\left(1-\frac{x_i}{W}\right).
\label{identity}
\end{equation}
No linearisation has been made. An extra ion near the surface adds almost a full charge. An extra ion near the edge adds a large moment, which the layer compensates by shrinking and releasing about one other ion.

The sum in (\ref{identity}) still runs to the fluctuating edge $W'$. Replace it by a sum to the nominal edge,
\begin{equation}
K=\frac{A\varepsilon\psi}{W}+S-R,\qquad S=\sum_{x_i<W}\left(1-\frac{x_i}{W}\right).
\label{remainder}
\end{equation}
If $W'>W$, the terms missing from $S$ have $x_i>W$ and are negative. If $W'<W$, the surplus terms in $S$ have $x_i<W$ and are positive. In both cases $R\ge0$.

To size $R$ for uniform doping, let $M=ANW$ and let $m=\sum_{x_i<W}x_i/W-M/2$ be the excess moment. Moving the edge by $\Delta=W'-W$ adds a moment $AN\Delta$ in the same units, to leading order, so $\Delta=-m/(AN)$. The strip between the edges holds about $AN|\Delta|$ ions of mean weight magnitude $|\Delta|/(2W)$. Hence
\begin{equation}
R\simeq\frac{AN\Delta^2}{2W}=\frac{m^2}{2M}.
\label{R}
\end{equation}

The variances follow from the Poisson assumption. Divide the silicon into thin slabs of thickness $dx$. The counts $n_j$ are independent, each with variance equal to its mean $AN(x_j)\,dx$. A weighted sum $\sum_jn_jw(x_j)$ then has variance $\sum_jw(x_j)^2AN(x_j)\,dx$. With $w=x/W$ this gives
\begin{equation}
\langle m^2\rangle=AN\int_0^W\frac{x^2}{W^2}\,dx=\frac{M}{3},
\qquad \langle R\rangle\to\frac{1}{6}.
\end{equation}
With $w=1-x/W$ it gives
\begin{equation}
\operatorname{Var}S=A\int_0^WN(x)\left(1-\frac{x}{W}\right)^2dx .
\label{varS}
\end{equation}
For uniform doping the spread of $S$ grows as $\sqrt M$. For many ions $m$ is nearly Gaussian, so by (\ref{R}) the mean of $R$ tends to $1/6$ and its standard deviation to $\sqrt2/6=0.24$. Neither grows with $M$.

For a non-uniform profile that is smooth near $W$, the same argument gives $R\simeq m^2/(2AN(W)W)$, where $m$ is now the excess of $\sum_{x_i<W}x_i/W$ over its mean. This is larger when the doping at the edge is low. For a fixed profile with $N(W)>0$, however, the mean of $R$ tends to a constant as the area grows, while the variance of $S$ grows in proportion to the area. For a large enough area $R$ can therefore be dropped, and (\ref{vt}) gives
\begin{equation}
\sigma^2(V_T)=\frac{1}{AC^2}\int_0^WN(x)\left(1-\frac{x}{W}\right)^2dx .
\label{general}
\end{equation}
For uniform $N$ put $u=1-x/W$, $dx=-W\,du$:
\begin{equation}
\int_0^W\left(1-\frac{x}{W}\right)^2dx=W\int_0^1u^2\,du=\frac W3,
\end{equation}
\begin{equation}
\boxed{\;\sigma^2(V_T)=\frac{NW}{3AC^2}
=\left(\frac{4\pi t}{\kappa_{\rm ox}}\right)^2\frac{NW}{3A}\;}
\label{main}
\end{equation}
In engineering units the right side of the first form acquires a factor $e^2$. Since (\ref{W}) gives $NW=\sqrt{\kappa_s\psi N/2\pi}$, the standard deviation scales as $t\,A^{-1/2}(N\psi)^{1/4}$.

\subsection*{Why not one quarter}

Suppose that the number of ions fluctuates but the profile stays uniform, with density $N'$. Then $W'=\sqrt{2\varepsilon\psi/N'}$ and $K=AN'W'=A\sqrt{2\varepsilon\psi N'}$, so $\delta K/K=\delta N'/(2N')$. The relative variance of a Poisson count of mean $M$ is $1/M$, hence
\begin{equation}
\operatorname{Var}K=M^2\cdot\frac14\cdot\frac1M=\frac M4 .
\end{equation}
This is the square of the mean weight, $1/2$, times $M$. Random depths add the variance of the weight, $1/3-1/4=1/12$. Rescaling a uniform doping omits this second part.

\section{A second derivation, and what lateral averaging discards}

Keep the lateral structure and consider a charge that varies as $e^{i\mathbf k\cdot\mathbf r}$ along the interface. To first order, the perturbation $\delta\phi$ vanishes at the gate, $x=-t$, whose voltage is held. It also vanishes at $x=W$: the unperturbed potential and its slope are zero there, so a shift of the edge enters at second order.

Place a unit source at the interface. Away from it $\delta\phi''=k^2\delta\phi$, so with surface value $b$
\begin{equation}
\delta\phi=b\,\frac{\sinh k(W-x)}{\sinh kW}\ (x>0),\qquad
\delta\phi=b\,\frac{\sinh k(x+t)}{\sinh kt}\ (x<0).
\end{equation}
The displacement must jump by one at $x=0$:
\begin{equation}
b\left[\varepsilon k\coth kW+\varepsilon_{\rm ox}k\coth kt\right]=1 .
\end{equation}
The operator $-\frac{d}{dx}\varepsilon\frac{d}{dx}+\varepsilon k^2$ with zero boundary values is symmetric, so source and observation point may be exchanged. The surface response to a unit charge at depth $x$ is therefore
\begin{equation}
g_k(x)=\frac{\sinh k(W-x)/\sinh kW}{k\left[\varepsilon\coth kW+\varepsilon_{\rm ox}\coth kt\right]} .
\label{green}
\end{equation}
As $k\to0$, $k\coth kW\to1/W$ and $k\coth kt\to1/t$. With $C_d=\varepsilon/W$,
\begin{equation}
g_0(x)=\frac{1-x/W}{C+C_d}.
\end{equation}
An added acceptor lowers the average surface potential by $g_0(x)/A$. A gate step $\delta V$ raises it by $\delta V\,C/(C+C_d)$, because $C(\delta V-\delta\psi)=C_d\,\delta\psi$. Restoring $\psi$ thus requires $\delta V=(1-x/W)/(AC)$, the same weight as before.

To first order, the modes with $k\neq0$ leave the average unchanged but make the surface potential rough. At second order they also shift the average, because the depletion depth responds nonlinearly to the charge; this shift is not included here. For a laterally repeated gate area, the slab argument above (\ref{varS}), applied to each mode, gives
\begin{equation}
s^2=\frac1A\sum_{\mathbf k\ne0}\int_0^WN\,g_k(x)^2\,dx .
\label{rough}
\end{equation}
Current below threshold depends exponentially on the local potential, so the roughness matters little when $s$ is small compared with the thermal voltage. When it is not, the effect of the roughness has to be examined separately.

\section{A 100 nm silicon gate}

Take $N=10^{18}\ {\rm cm^{-3}}=10^{-3}\ {\rm nm^{-3}}$, 2 nm of SiO$_2$, a gate of $100\times100$ nm$^2$, 300 K, $\kappa_s=11.7$, $\kappa_{\rm ox}=3.9$ and a round intrinsic density of $10^{10}\ {\rm cm^{-3}}$. The thermal voltage is $\theta=25.85$ mV, and threshold is taken where the electron density at the surface equals the doping. With $n_i$ the intrinsic density and all acceptors in the neutral body taken as ionised, the surface electron density is $(n_i^2/N)e^{\psi/\theta}$, so
\begin{equation}
\psi=2\theta\ln(10^{18}/10^{10})=2(0.02585)(18.42)=0.952\ {\rm V}.
\end{equation}
Equation (\ref{W}) gives $W=35.1$ nm (663 bohr), so
\begin{equation}
M=10^{-3}\times10^4\times35.09=351 .
\end{equation}
The oxide capacitance is 1.727 $\mu$C/(V cm$^2$), and the step per surface ion is $v=e/(AC)=0.928$ mV. Therefore
\begin{equation}
\sigma(V_T)=0.928\sqrt{350.9/3}=10.0\ {\rm mV}
\end{equation}
or $3.69\times10^{-4}$ hartree$/e$.

This value was tested on 40\,000 random sets of sheets, each solved from (\ref{moment}) without linearisation. They gave 9.99 mV and a variance factor ${\rm Var}K/M=0.330$; the sampling uncertainty of a variance from this many devices is about 0.7\%. The mean of $R$ was 0.166 ions, against the limit $1/6$. With the profile kept uniform and a random number of ions, the factor was 0.249.

\subsection*{A dopant-free surface layer}

Now remove the dopants down to $d=10$ nm, holding $\psi$, $t$, $A$ and the density below $d$ fixed. Equation (\ref{nominal}) becomes $N(W_r^2-d^2)/2=\varepsilon\psi$, so $W_r^2=W^2+d^2$. From (\ref{general}), with the same substitution $u=1-x/W_r$,
\begin{equation}
\sigma_r^2=\frac{N}{AC^2}\int_d^{W_r}\left(1-\frac{x}{W_r}\right)^2dx
=\frac{NW_r}{3AC^2}\left(1-\frac d{W_r}\right)^3 .
\label{retro}
\end{equation}
Here $W_r=36.5$ nm, and
\begin{equation}
\frac{\sigma_r}{\sigma}=\sqrt{\frac{36.49}{35.09}\,(1-0.274)^3}=0.63,
\end{equation}
which gives 6.33 mV; random sheets gave 6.35 mV. The layer removes the ions of largest weight. Per depleted ion, the factor is $(1-d/W_r)^2/3=0.18$, so one third belongs to uniform doping.

The comparison does not hold the mean threshold fixed. The oxide voltage falls in the ratio $(W_r-d)/W=0.755$ from 0.326 V, so the mean $V_T$ drops by about 80 mV. For $d\gg W$, $W_r-d\simeq W^2/2d$, and (\ref{retro}) tends to $NW^6/(24AC^2d^5)$.

\section{Where the result moves}

\subsection*{The threshold criterion}

A threshold defined by current is closer to a fixed electron sheet charge than to a fixed $\psi$. Let the electrons lie at mean depth $z$. In a classical layer their sheet density varies as $e^{\psi/\theta}\theta/F$. Holding it fixed requires $\delta\psi=(\theta/F)\,\delta F=z\,\delta F$, since $\theta/F$ is the mean depth of an exponential layer. In a quantum well with potential energy $Fx$, the level $E_0$ obeys $dE_0/dF=\langle x\rangle=z$. Keeping the occupation of the lowest level fixed again gives $\delta\psi=z\,\delta F$.

Let $q=(1-x_i/W)/A$ be the weighted charge of an added ion lying well below the electrons. A rise in $\psi$ widens the depletion layer, so $\varepsilon\,\delta F=q+C_d\,\delta\psi$. With $C_d/\varepsilon=1/W$,
\begin{equation}
\delta\psi\left(1-\frac zW\right)=\frac{zq}{\varepsilon},\qquad
\varepsilon\,\delta F=\frac{\varepsilon\,\delta\psi}{z}=\frac{q}{1-z/W}.
\end{equation}
The gate must supply $\delta V=\delta\psi+\varepsilon\,\delta F/C$, hence
\begin{equation}
\delta V=\frac qC\;\frac{1+zC/\varepsilon}{1-z/W}.
\label{centroid}
\end{equation}
If the few ions inside the electron layer are treated in the same way as the deeper ones, the last fraction multiplies $\sigma$. The classical depth is 0.476 nm and $C/\varepsilon=1/(6\ {\rm nm})$, so the factor is 1.09. A nonlinear Poisson--Boltzmann solution, perturbed one depth at a time, gave 1.11 relative to its own value at fixed $\psi$ (next subsection), which is 1.09 relative to (\ref{main}), or 10.9 mV. For the lowest level of a triangular well with a rough mass of 0.92 electron masses, $z=1.42$ nm and the factor is 1.29. This would raise 10 mV to about 13 mV. At 300 K the higher levels and the four valleys of light normal mass (about 0.19) are also occupied. They move the mean depth to 1.6--1.7 nm, and the classical electron charge is reached only at a $\psi$ about 80 mV higher; with these effects, and with the ions inside the electron layer weighted exactly, the estimate is 13.4 mV.

\subsection*{The depletion edge}

At fixed $\psi$ the same solver gave weights of 0.736, 0.486 and 0.238 at $x/W=0.25$, 0.5 and 0.75, slightly below $1-x/W$. At the nominal edge the weight was 0.058 instead of zero, since mobile holes make the edge gradual. The variance factor became 0.321, which lowers $\sigma$ by 2\%. Only about 0.5\% of this comes from the holes (factor 0.330 with holes alone); the rest comes from the surface electrons, which screen the ions when $\psi$ is held fixed.

\subsection*{Lateral structure}

Equation (\ref{rough}) gives $s=28$ mV, or 1.09 thermal voltages, so the roughness is not small. Screening by the surface electrons, which the model neglects, would lower $s$ to about 26 mV, while the holes at the depletion edge leave it at 28 mV; the estimates below use 28 mV. A rough estimate treats the local potential as Gaussian and averages the electron density over the area. The average of $e^{\delta\phi/\theta}$ is then $e^{s^2/2\theta^2}$, equivalent to raising $\psi$ by $s^2/2\theta=15$ mV. Referred to the gate by the factor $1+C_d/C=1.17$, this would lower the gate voltage needed for a given average electron density by about 18 mV. That is an overestimate: each acceptor makes a deep local dip in the potential, so the distribution is skewed towards low values. Averaging $e^{\delta\phi/\theta}$ over random ion positions in the same linear model gives a lowering of between 10 and 11 mV. Neither figure is the shift of a threshold defined by current, because the current must cross or go round the regions of low potential. Nor do these averages give the change in $\sigma$, which needs the current distribution of a three-dimensional calculation.

Source and drain disturb the potential through modes that decay along the channel. Setting $k=iq_1$ in the denominator of (\ref{green}) gives $\varepsilon\cot q_1W+\varepsilon_{\rm ox}\cot q_1t=0$ for the slowest one. The part entering from each end has fallen at mid-gate to $e^{-q_1L/2}=0.021$ of its end value for $L=100$ nm, and the parts from source and drain add. For end values of a few tenths of a volt, their sum is of order 10 mV, which is not negligible beside the thermal voltage. With $W$ and $t$ held fixed, $L=50$ nm would give $\sqrt{0.0212}=0.15$ from each end, and a one-dimensional treatment would be doubtful.

\subsection*{Comparison with real transistors}

The chosen doping, oxide and gate length are roughly those of planar bulk silicon transistors with gates near 100 nm. If the channel of a real device is not uniformly doped, (\ref{general}) must replace (\ref{main}); the dopant-free layer shows that this can change $\sigma$ by more than a third. Of the neglected effects whose influence on $\sigma$ was estimated here, the depth of the electrons below the interface is the largest, at about 30\% in the quantum estimate. Operation at 400 K, with $N$ and $t$ fixed and a rough gap of 1.12 eV, lowers $\psi$ and gives 9.8 mV. The oxide field at threshold is 1.6 MV/cm. The gate was treated as a perfect conductor; a polysilicon gate has its own depletion layer, which lowers $C$ and adds a dopant fluctuation not counted here. The value of 10 mV is thus an estimate of the dopant contribution alone, uncertain by some tens of per cent even for uniform doping. Further values are listed in the numerical output.

\section*{Computed values}
\begin{verbatim}
Acceptor density: 1.0e+18 cm^-3
Intrinsic density (round): 1.0e+10 cm^-3
Permittivity ratios Si, SiO2: 11.7, 3.9
Oxide thickness: 2.0 nm
Gate length, width: 100, 100 nm
Temperature: 300 K
Thermal voltage: 25.85 mV
Surface potential at threshold: 0.9524 V
Depletion depth W: 35.09 nm
W in atomic units: 663.2 bohr
Mean ion number in depletion layer: 350.9
Oxide capacitance: 1.727 uF/cm2
Threshold step of one surface ion: 0.9280 mV
V_T minus flat-band voltage: 1.2781 V
sigma V_T, formula: 10.037 mV
sigma V_T in atomic units: 3.6884e-04 hartree/e
sigma V_T, random sheets: 9.992 mV
Variance factor, random sheets: 0.3304
Variance factor, profile kept uniform: 0.2486
Variance factor, k=0 lateral mode: 0.33333
Mean remainder R: 0.1660 ions
Smallest remainder R: 9.4e-09 ions
Correlation of K with weighted sum S: 0.99977
Poisson-Boltzmann weight at x = 0.25 W: 0.7362
Poisson-Boltzmann weight at x = 0.50 W: 0.4861
Poisson-Boltzmann weight at x = 0.75 W: 0.2384
Poisson-Boltzmann weight at x = 1.00 W: 0.0575
Largest deviation from 1-x/W: 0.0574
Variance factor with thermal edge: 0.3213
Dopant-free layer: 10 nm
Retrograde depletion depth: 36.49 nm
Retrograde sigma V_T, formula: 6.330 mV
Retrograde sigma V_T, random sheets: 6.347 mV
Lateral rms surface potential: 28.2 mV
Lateral rms / thermal voltage: 1.09
Rough parallel-path lowering of mean V_T: 18.0 mV
Classical carrier centroid: 0.476 nm
sigma ratio, fixed inversion charge, solver: 1.1081
sigma ratio, centroid formula: 1.0942
Quantum carrier centroid: 1.424 nm
sigma ratio with quantum centroid: 1.290
Source/drain mode decay to mid-gate: 0.0212
sigma V_T at 400 K: 9.803 mV
Degeneracy shift of hole Fermi level: 0.30 meV
Oxide field at threshold: 1.63 MV/cm
Oxide tunnelling factor (rough): 1.2e-10
\end{verbatim}
